Charge-Relaxation Resistance of a One-Channel Mesoscopic Capacitor

## Part I. From an open loop to any one-channel cavity

**The result.** A small conducting cavity exchanges carriers with one reservoir through a single spin-polarized channel. A gate couples to it through a geometric capacitance C and exchanges no carriers with it. At zero temperature and low frequency the admittance G between reservoir and gate obeys

1/G(ω) = 1/(−iωC) + 1/(−iωC_q) + R_q + O(ω),

C_q = e²ν, R_q = h/(2e²).

Here ν is the density of states of the cavity at the Fermi energy μ. The transmission probability D of the contact enters C_q but not R_q, for every D > 0.

The conditions are phase-coherent elastic motion, a scattering phase smooth at μ, a lead and contact that are featureless over the relevant energies, and a cavity potential that is uniform and treated in mean field. If the lead has structure of its own, the charge displaced by the cavity potential can extend into it, and the formulas for C_q and R_q are then approximate, most noticeably for a very small cavity. The limit ω → 0 is taken at fixed D. R_q is a resistance in series with capacitances: no direct current flows.

**Conventions.** Carriers have charge q, with q² = e², so the sign of q drops out. Oscillating quantities carry the factor exp(−iωt), with ω > 0. A capacitor then has admittance −iωC. Current is positive when it flows from the reservoir into the cavity. The potentials of reservoir, cavity and gate are V, U and V_g. The plane P is the entrance of the cavity region, on the lead side of the contact.

### Entry 1. A loop with an open contact

Let the channel be a one-way edge channel that enters the cavity, runs once around it and leaves. With no backscattering D = 1. Every carrier spends the same time τ inside.

Suppose first that U = 0 and that the lead has a small voltage v(t). For carriers of speed w, the spectrum is E = ħwk. The number of states per unit length and energy is

(1/2π)(dk/dE) = 1/(2πħw) = 1/(hw).

The voltage fills an extra energy interval qv, so the extra incoming current is charge times speed times extra density:

q · w · qv/(hw) = (e²/h)v.

The speed cancels. I use this at finite frequency too; Entry 3 justifies it. What leaves at time t is what entered at t − τ, and the net current is

I(t) = (e²/h)[v(t) − v(t − τ)].

For v proportional to exp(−iωt), the delayed term gains a factor exp(iωτ). Hence

g(ω) = I/v = (e²/h)[1 − exp(iωτ)].

To invert this, write

1 − exp(iα) = −2i sin(α/2) exp(iα/2).

Since 1/(−2i) = i/2,

1/[1 − exp(iα)] = (i/2)[cos(α/2) − i sin(α/2)]/sin(α/2)

= 1/2 + (i/2)cot(α/2).

With α = ωτ,

1/g = h/(2e²) + i(h/2e²)cot(ωτ/2).

The real part is h/(2e²) at every frequency for which g is not zero. At small ωτ the cotangent is 2/(ωτ), so the imaginary part is i/(ωC_q), which equals 1/(−iωC_q), with C_q = e²τ/h.

The factor one half has a direct meaning. The charge inside at time t entered during the last interval τ:

Q(t) = (e²/h)∫ v(t') dt', from t − τ to t.

For slowly varying v this is C_q v(t − τ/2), because the average age of the charge is τ/2. A series RC circuit has the lag R C_q. Therefore

R = (τ/2)/(e²τ/h) = h/(2e²).

A longer loop has a longer lag and, in the same proportion, a larger capacitance.

### Entry 2. Which voltage drives the current

In general U also oscillates. Multiply all carrier wavefunctions, in lead and cavity alike, by the same phase factor exp[(iq/ħ)∫U dt]. It depends on time and not on position, so densities and currents do not change. In the Schrödinger equation it subtracts qU from the potential energy everywhere. The cavity potential becomes zero and the lead potential becomes V − U. To first order,

I = g(ω)(V − U).

As a limit, V = U gives no current, as it must when lead and cavity move up and down together. The gate potential does not appear in this step because carriers do not enter the gate. It acts through U.

### Entry 3. The admittance for any reflection amplitude

Now let the cavity be arbitrary. With one channel and no other exit, a carrier of energy E must come back, so its reflection amplitude at P has modulus one:

s(E) = exp[iφ(E)].

The contact and everything behind it are included in s.

Let the lead voltage relative to the cavity be

v(t) = v exp(−iωt) + v* exp(iωt).

A uniform potential energy qv(t) multiplies the incoming amplitude by exp[−iθ(t)], where dθ/dt = qv(t)/ħ. Integration and expansion to first order give

exp(−iθ) ≈ 1 + (qv/ħω)exp(−iωt) − (qv*/ħω)exp(iωt).

The factor exp(−iωt) raises the energy by ħω. If a₀(E) annihilates an incoming carrier from the undisturbed reservoir, the amplitude arriving at P is therefore

a(E) = a₀(E) + (qv/ħω)a₀(E − ħω) − (qv*/ħω)a₀(E + ħω).

The reservoir supplies equilibrium carriers, whatever has left the cavity before:

⟨a₀†(E)a₀(E')⟩ = f(E)δ(E − E'),

where f is the Fermi function. This loss of memory in the reservoir is where irreversibility enters.

The incoming particle current is

a†(t)a(t) = (1/h)∫∫ dE dE' a†(E)a(E') exp[i(E − E')t/ħ].

Its part proportional to exp(−iωt) has E' = E + ħω. Two products contribute at first order. In one, a₀†(E) meets the second term of a(E') and gives (qv/ħω)f(E). In the other, the adjoint of the third term of a(E) meets a₀(E') and gives −(qv/ħω)f(E + ħω). The incoming electric current is

I_in = (q/h)(qv/ħω)∫dE [f(E) − f(E + ħω)].

The integral equals ħω, so I_in = (e²/h)v at any frequency. This is the statement used in Entry 1.

The outgoing amplitude is b(E) = s(E)a(E). The same two products now carry the factor s*(E)s(E + ħω). Subtracting outgoing from incoming current,

g(ω) = (e²/h)∫dE [1 − s*(E)s(E + ħω)] [f(E) − f(E + ħω)]/ħω.

The difference of Fermi functions has to be formed before integrating, since each part alone diverges for an unbounded sea. The formula thus assumes that states far below μ give no net response: the lead is featureless over the relevant energies, and deep states respond equally on the way in and on the way out. Part II recovers the formula from the charge in the cavity for a definite model.

As a limit, a phase linear in energy, φ = Eτ/ħ + constant, gives s*(E)s(E + ħω) = exp(iωτ). This leaves the integral ħω and returns the open loop.

### Entry 4. Zero temperature and low frequency

At zero temperature f(E) − f(E + ħω) is one for μ − ħω < E < μ and zero elsewhere. Use the midpoint m = E + ħω/2 of the two energies. It fills the interval from μ − ħω/2 to μ + ħω/2, which is symmetric about μ. With angle brackets for the average over this interval,

g = (e²/h)⟨1 − exp[iδ(m)]⟩,

δ(m) = φ(m + ħω/2) − φ(m − ħω/2).

Even derivatives cancel in δ:

δ(m) = ħωφ'(m) + O(ω³).

Next, φ'(m) = φ'(μ) + φ''(μ)(m − μ) + O(ω²), and the linear term averages to zero. With φ' now taken at μ,

⟨δ⟩ = ħωφ' + O(ω³), ⟨δ²⟩ = (ħωφ')² + O(ω⁴).

Since 1 − exp(iδ) = −iδ + δ²/2 + O(δ³),

g = (e²/h)[−iħωφ' + (ħωφ')²/2] + O(ω³).

The symmetry of the window matters. A linear variation of φ' left in ⟨δ⟩ would give g an imaginary term of order ω², the same order as the real dissipative term, and would add an imaginary constant to 1/g.

Define ν = φ'/(2π), taken positive, and C_q = e²ν. Then ħφ' = hν = hC_q/e². The first term of g is −iωC_q. The second is

(e²/h)ω²(hC_q/e²)²/2 = ω²C_q² h/(2e²).

With R_q = h/(2e²),

g = −iωC_q[1 + iωC_qR_q + O(ω²)].

The inverse of the bracket is 1 − iωC_qR_q + O(ω²), so

1/g = 1/(−iωC_q) + R_q + O(ω).

No property of the contact has been used. A single function φ fixes both terms: charge storage is proportional to φ', dissipation to φ'² with a universal factor. The series resistance is their ratio, dissipation divided by storage squared, and φ' cancels. If φ' = 0 at μ, there is no leading capacitive term and the inversion fails.

### Entry 5. A contact of transmission D

To see what D does, put a contact at the entrance of the loop. It reflects with amplitude r from either side and transmits with amplitude i√D, where r = √(1 − D). This is lossless: r² + D = 1, and the cross term r(i√D)* + (i√D)r vanishes. One turn gives the phase factor

z = exp(iθ), θ = 2πE/Δ,

where Δ is the level spacing and E is counted from a resonance.

A carrier is reflected at once, or enters and leaves after one, two or more turns:

s = r + (i√D)²z[1 + rz + (rz)² + …]

= r − Dz/(1 − rz).

The series converges for D > 0 because r < 1. Over a common denominator the numerator is r − r²z − Dz = r − z, so

s = (r − z)/(1 − rz).

Both |r − z|² and |1 − rz|² equal 1 + r² − 2r cosθ, hence |s| = 1. For the phase, use dz/dθ = iz:

d(ln s)/dθ = iz[1/(z − r) + r/(1 − rz)]

= iz(1 − r²)/[(z − r)(1 − rz)].

Since z − r = z(1 − rz*), this is iD/|1 − rz|². The left side is i dφ/dθ, and therefore

ν = D/[Δ(1 + r² − 2r cosθ)].

For D = 1, ν = 1/Δ, which is the open loop with τ = h/Δ. For small D, ν is a series of narrow peaks. Near θ = 0 the bracket is about (1 − r)² + θ², with 1 − r ≈ D/2, so a peak has height 4/(DΔ) and full width DΔ/(2π) in energy.

Thus D can change C_q greatly while R_q stays fixed. The frequency range shrinks, however: on resonance ħω must be well below DΔ/(2π). At D = 0 no carrier enters, g = 0, and there is no series circuit to describe.

### Entry 6. Adding the gate

The cavity charge is C(U − V_g). Its rate of change is the current:

I = −iωC(U − V_g).

The total voltage is the sum of two drops,

V − V_g = (V − U) + (U − V_g) = I/g + I/(−iωC).

Dividing by I gives the result stated at the start. With 1/C_μ = 1/C + 1/C_q,

G = −iωC_μ + ω²C_μ²R_q + O(ω³).

For C → ∞ the cavity is held at the gate potential and C_μ → C_q. For small C the current and the dissipation fall, but the series resistance is unchanged.

## Part II. A microscopic check, corrections and an example

**Carried over.** The cavity reflects with amplitude s(E) = exp[iφ(E)]. Its density of states is ν = φ'/(2π), and C_q = e²ν. The admittance at fixed cavity potential is g, and R_q = h/(2e²). At zero temperature

g = (e²/h)⟨1 − exp(iδ)⟩,

where δ is the phase difference across ħω and the average runs over midpoints m within ħω/2 of μ. A loop of level spacing Δ, with contact transmission D and r² = 1 − D, has

ν = D/[Δ(1 + r² − 2r cosθ)], θ = 2πμ/Δ.

The gate capacitance C is in series: 1/C_μ = 1/C + 1/C_q. The carrier charge is q, with q² = e².

### Entry 7. The same admittance from the charge in the cavity

Part I counted currents in the lead. Here I compute the charge inside a cavity with a finite number of sites and a Hermitian Hamiltonian H, which may include a magnetic field. Site 1 couples to a lead with a flat, unbounded band, which gives that site a decay rate Γ/ħ. Let P₁ project on site 1. The retarded and advanced Green functions are

Gr(E) = (E − H + iΓP₁/2)⁻¹, Ga(E) = Gr(E)†.

An incoming state normalized in energy couples to site 1 with squared amplitude Γ/2π. Inside the cavity it is ψ_E = √(Γ/2π) Gr(E)|1⟩, and its reflection amplitude is s = 1 − iΓGr₁₁. I assume that there are no bound states decoupled from the lead. The spectral matrix is then

A = ψ_Eψ_E† = (Γ/2π)Gr P₁ Ga = (i/2π)(Gr − Ga).

The last equality follows from Gr − Ga = Gr(Ga⁻¹ − Gr⁻¹)Ga and Ga⁻¹ − Gr⁻¹ = −iΓP₁.

Apply the potential energy u exp(−iωt) + c.c. to all cavity sites, and let W = ħω. To first order ψ_E gains Gr(E + W)uψ_E at energy E + W and Gr(E − W)u*ψ_E at energy E − W. The part of the carrier number proportional to exp(−iωt) is

δN = u∫dE f(E) Tr[A(E)Gr(E + W) + Ga(E − W)A(E)].

Define χ by δN = −χu. Raising the lead by v is equivalent to u = −qv, so δN = qvχ. The current is −iωqδN, hence g = −iωe²χ.

It remains to show that this is the scattering formula. Write Gr₊ for Gr(E + W) and Ga₋ for Ga(E − W). Inverse Green functions whose energies differ by W differ by W, which gives

W Gr Gr₊ = Gr − Gr₊, W Ga₋Ga = Ga₋ − Ga.

With F(E) = Tr[Ga(E)Gr(E + W)], W times the trace in δN becomes

(i/2π){Tr[Gr − Gr₊ + Ga − Ga₋] − W[F(E) − F(E − W)]}.

At zero temperature integrate up to μ. Each difference of shifted functions leaves an interval of length W at the upper end, because the functions vanish at E → −∞. Referring all intervals to μ − W < E < μ,

−Wχ = (i/2π)∫dE Tr[Ga − Gr₊ − W Ga Gr₊].

Now Ga − Gr₊ = Ga(Gr₊⁻¹ − Ga⁻¹)Gr₊ = Ga(W + iΓP₁)Gr₊. The W terms cancel and

Wχ = (Γ/2π)∫dE (Gr₊Ga)₁₁.

For the scattering side, multiply out the two amplitudes:

1 − s*(E)s(E + W) = −iΓ(Ga − Gr₊)₁₁ − Γ²(Ga)₁₁(Gr₊)₁₁.

The identity for Ga − Gr₊ turns the first term into −iΓW(GaGr₊)₁₁ + Γ²(Ga)₁₁(Gr₊)₁₁. The Γ² terms cancel. The same difference also factors in the other order, Ga − Gr₊ = Gr₊(W + iΓP₁)Ga. The 11 elements of the Γ terms are equal in the two forms, so (GaGr₊)₁₁ = (Gr₊Ga)₁₁ for any Hermitian H. The scattering formula and −iωe²χ therefore both equal

g = −i(e²/h)Γ∫dE (GaGr₊)₁₁.

Within this wide-band model the agreement holds at every frequency. The flat band matters: it keeps the displaced charge inside the cavity, which a lead of finite bandwidth does only approximately.

A numerical test used a six-site chain with zero site energies, hopping 1, μ = 0.3 and Γ = 0.2, 0.7 and 2.0. The charge response, integrated over the whole Fermi sea, was compared with the scattering formula at ħω = 10⁻⁴, 0.1 and 0.5. They agreed to within 10⁻⁷ of the larger of |g| and e²/h. Continuing the chain without end isolates the contact and gives D = 0.327, 0.763 and 0.994. The densities of states were 0.425, 1.166 and 1.237 per unit of hopping. At ħω = 10⁻⁴ the resistance from the charge response was 0.50000 h/e² in all three cases.

For the loop, a scan at ħω = 10⁻⁴Δ took D from 0.05 to 1 and Fermi energies on and off resonance. The resistance stayed between 0.500000 and 0.500002 h/e².

### Entry 8. The first frequency correction

The open loop has R = R_q at finite frequency, so a correction must come from variation of δ within the window. Let δ₀ be its mean and σ² its variance. To leading order

⟨exp(iδ)⟩ = exp(iδ₀)(1 − σ²/2).

Expand the inverse admittance, in units of h/e², to first order in σ²:

1/⟨1 − exp(iδ)⟩ ≈ 1/[1 − exp(iδ₀)] − (σ²/2)exp(iδ₀)/[1 − exp(iδ₀)]².

The first term has real part 1/2. In the second, [1 − exp(iδ₀)]² = −4 exp(iδ₀)sin²(δ₀/2), so the term is σ²/[8 sin²(δ₀/2)], or σ²/(2δ₀²) at small δ₀.

Within the window δ varies as ħωφ''(m − μ). A uniform interval of width ħω has variance (ħω)²/12, hence σ² = (ħωφ'')²(ħω)²/12. With δ₀ = ħωφ',

R = R_q[1 + (ħωφ''/φ')²/12]

to leading order. The scale is the energy over which the density of states changes, not the delay alone. At the top of a resonance φ'' = 0 and this term vanishes.

### Entry 9. Finite temperature

In the midpoint variable the thermal weight is [f(m − ħω/2) − f(m + ħω/2)]/ħω, which tends to −f'(m) with corrections of order ω². Let an overbar denote an average with weight −f'. The expansion of Entry 4 gives

g = −iωe² ν̄ + ω²(h/2e²)e⁴ (ν²)‾ + O(ω³).

Dividing the dissipative coefficient by the square of the capacitance,

R(T) = R_q (ν²)‾/(ν̄)².

The variance of ν cannot be negative, so R(T) ≥ R_q. Equality holds when ν is constant over the thermal window, as in the open loop.

For k_BT ≫ Δ the average covers many periods of the loop. Summing two geometric series shows that

Δν = D/(1 + r² − 2r cosθ) = Σₙ r^|n| exp(inθ),

with n running over all integers. The mean is 1. The mean square is

Σₙ r^(2|n|) = (1 + r²)/(1 − r²) = 2/D − 1.

Therefore

R = h/(e²D) − h/(2e²).

The independence of D has gone, although the motion at each energy is still coherent. It is a zero-temperature property: at D < 1 it needs k_BT small compared with the energy over which ν varies.

### Entry 10. A second spin channel

If two spin channels see the same U and do not mix, their admittances add. The capacitances add as ν₁ + ν₂ and the dissipative terms, at zero temperature, as ν₁² + ν₂². Hence, at zero temperature,

R = R_q(ν₁² + ν₂²)/(ν₁ + ν₂)².

Equal densities give h/(4e²). If ν₂ → 0 the one-channel value returns.

### Entry 11. Numbers for a quantum-Hall edge loop

Take an edge channel in a GaAs electron layer with rough typical parameters: perimeter 3 µm, drift velocity 10⁵ m/s, C = 1 fF, frequency 0.5 GHz, temperature 30 mK and field 3 T. The delay of the open loop is

τ = 3 µm/(10⁵ m/s) = 30 ps.

The level spacing is Δ = h/τ = 137.9 µeV. The photon energy is 2.07 µeV and k_BT is 2.59 µeV. Put μ at 0.3Δ above a resonance, so θ = 108° and cosθ = −0.309. This position, C and Δ are held fixed while D changes. In a device, the gate that sets D may shift the others too.

For D = 1, e²/(1 fF) = 160.2 µeV gives C_q = (160.2/137.9) fF = 1.16 fF. For D = 0.5, r = 0.707 and

Δν = 0.5/(1.5 + 0.437) = 0.258,

so C_q = 0.300 fF and C_μ = 0.300/1.300 fF = 0.231 fF. For D = 0.2, C_q = 0.099 fF. The quantum capacitance falls by a factor of about 12 from D = 1 to D = 0.2. Solving the circuit at 10 MHz and zero temperature gives 12.906 kΩ in all three cases, which is h/(2e²).

Corrections for D = 0.5:

- Frequency: |φ''/φ'| = (2π/Δ)(2r sinθ)/(1 + r² − 2r cosθ) = 4.36/Δ, and ħω/Δ = 0.0150. The relative correction is (0.0654)²/12 = 3.6 × 10⁻⁴. The full zero-temperature average at 0.5 GHz gives 12.911 kΩ, in agreement.
- Temperature: at 30 mK and low frequency R = 13.31 kΩ, which is 3.1% above R_q. For D = 0.2 it is 13.48 kΩ, or 4.5% above.
- Hot limit: for k_BT ≫ Δ, R would be 38.7 kΩ at D = 0.5 and 116 kΩ at D = 0.2.

At zero temperature, moving μ onto the resonance at D = 0.2 raises C_q to 20.9 fF. The linear estimate of the phase change at 0.5 GHz, 2πhfν, is 1.69 rad, so the low-frequency expansion of g no longer applies. Yet the zero-temperature resistance is 12.930 kΩ, only 0.2% above R_q. This fits Entry 8: a uniform phase change leaves the real part at R_q whatever its size, and the leading correction vanishes at the peak. Temperature matters far more. The small-D estimate of the peak width, DΔ/(2π), is 4.4 µeV, comparable with k_BT, and at 30 mK the low-frequency resistance is 18.4 kΩ, 43% above R_q.

### Entry 12. The model beside a real device

The parameters are of the order met in gated GaAs cavities at dilution-refrigerator temperatures, but drift velocity and capacitance depend strongly on the confinement and the gates. Three assumptions deserve a number.

First, both spin species may be present; this depends on the carrier density as well as on the field. The contact must then transmit one spin-resolved edge channel and reflect the other. With the bare |g| = 0.44 of GaAs, which leaves out any enlargement of the spin splitting by exchange, the Zeeman energy is 76 µeV. Suppose both channels are transmitted with D = 0.5, and the levels of the second lie lower by this energy. At low frequency R then falls to 8.09 kΩ at zero temperature, 37% below R_q, and to 10.4 kΩ at 30 mK, 20% below. These values depend on the size and direction of the shift.

Second, the temperature is not zero. At 30 mK, with μ at 0.3Δ above a resonance, this adds 3 to 5% for D = 0.5 and 0.2. On resonance it adds 43% for D = 0.2. The position of μ matters greatly: for D = 0.2 the formula of Entry 9 gives an excess of 62% at 0.2Δ but only 0.7% at 0.4Δ. For D = 1 temperature adds nothing. Inelastic scattering inside the cavity is left out and has not been sized.

Third, the charging energy e²/C = 160 µeV is not small, and mean field lets a carrier respond to its own potential. The error can be seen for one isolated spinless level. Its occupation n is 0 or 1, so n² = n, and the charging energy e²n²/(2C) merely shifts the level. The level then follows the gate potential, and

I = g(V − V_g).

The capacitance is C_q, whereas mean field gives C_qC/(C + C_q). The ratio is 1 + C_q/C. On the D = 0.2 resonance, where the peak is much narrower than Δ, this is about 22 at zero temperature and about 11 at 30 mK, where the thermal average lowers C_q. The mean-field C_μ should not be trusted there. The series resistance is the same as in mean field, because g is unchanged; at zero temperature it is still R_q. Off resonance several levels contribute, so the one-level argument does not apply. The output lists the same ratio there too, but it is not an estimate of the error. For a cavity with many interacting levels, the derivation given here establishes R_q within mean field only.

The numerical output below lists the main computed values.

Computed values

```
Microscopic chain (hopping = 1, hbar = 1)
 D=0.327: nu=0.4254 /hopping, Kubo R=0.50000 h/e^2
 D=0.763: nu=1.1657 /hopping, Kubo R=0.50000 h/e^2
 D=0.994: nu=1.2367 /hopping, Kubo R=0.50000 h/e^2
Loop scan D=0.05 to 1: R from 0.500000 to 0.500002 h/e^2
GaAs edge loop, rough typical inputs
 Perimeter = 3.0 um
 Drift velocity = 1.0e+05 m/s
 Geometric capacitance C = 1.00 fF
 Frequency = 0.50 GHz
 Temperature = 30 mK
 Field = 3.0 T; |g| = 0.44
 Fermi energy from resonance = 0.30 Delta
 Level spacing Delta = 137.86 ueV
 Photon energy hf = 2.068 ueV
 Thermal energy kT = 2.585 ueV
 Zeeman energy = 76.41 ueV
 Charging energy e^2/C = 160.22 ueV
 h/(2e^2) = 12.9064 kOhm
Contact transmission D = 1.0
 Cq = 1.1622 fF; Cmu = 0.5375 fF
 Delay time h*nu = 30.000 ps
 R from circuit at 10 MHz = 12.9064 kOhm
 R at 0 K and 0.5 GHz = 12.9064 kOhm
 R at 30 mK, low frequency = 12.9064 kOhm
 R for kT >> Delta = 12.906 kOhm
 Self-interaction measure 1+Cq/C = 2.162
Contact transmission D = 0.5
 Cq = 0.3000 fF; Cmu = 0.2308 fF
 Delay time h*nu = 7.744 ps
 R from circuit at 10 MHz = 12.9064 kOhm
 R at 0 K and 0.5 GHz = 12.9110 kOhm
 R at 30 mK, low frequency = 13.3088 kOhm
 R for kT >> Delta = 38.719 kOhm
 Self-interaction measure 1+Cq/C = 1.300
Contact transmission D = 0.2
 Cq = 0.0988 fF; Cmu = 0.0899 fF
 Delay time h*nu = 2.550 ps
 R from circuit at 10 MHz = 12.9064 kOhm
 R at 0 K and 0.5 GHz = 12.9114 kOhm
 R at 30 mK, low frequency = 13.4839 kOhm
 R for kT >> Delta = 116.158 kOhm
 Self-interaction measure 1+Cq/C = 1.099
Two open spin channels, D=0.5: R = 8.0936 kOhm
On resonance, D = 0.2
 Cq = 20.855 fF
 Phase change 2*pi*hf*nu = 1.691 rad
 R at 0 K and 0.5 GHz = 12.9299 kOhm
 R at 30 mK, low frequency = 18.4454 kOhm
 Self-interaction measure 1+Cq/C = 21.855
```
